# Gain Saturation in a Travelling-Wave Amplifier without Internal Loss: verification in Python

```python
"""Saturating travelling-wave amplifier without internal loss.
Result under test: ln(G) + x*(G-1) = ln(G0), x = Pin/Ps, G = Pout/Pin,
G0 = exp(g0*L), for dP/dz = g0*P/(1+P/Ps).
Ps = h*nu*area/(Gamma*a*tau): saturation power; g0: small-signal modal gain;
Gamma: confinement; a: differential gain; tau: differential carrier lifetime
1/(dR/dN) at the unsaturated density; R(N): recombination rate per volume.
Device parameters are rough typical values for a bulk InGaAsP/InP amplifier.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import h, c, e
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import lambertw


def db(ratio):
    return 10 * np.log10(ratio)


def dbm(power):
    return db(power / 1e-3)


def implicit_gain(x, G0):
    """Root of the implicit relation."""
    return brentq(lambda G: np.log(G) + x * (G - 1) - np.log(G0),
                  1.0, G0, xtol=1e-13, rtol=1e-13)


def ode_log_gain(x, G0):
    """ln(G) by direct integration of the propagation equation."""
    sol = solve_ivp(lambda s, v: 1 / (1 + x * np.exp(v)),
                    (0, np.log(G0)), [0.0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


# ---------------- device parameters (rough typical values) ----------------
wavelength = 1550e-9
width, thickness, length = 2e-6, 0.15e-6, 0.8e-3
confinement, diff_gain = 0.3, 2.5e-20
N_transp, N_unsat = 1.0e24, 2.0e24
A_rec, B_rec, C_rec = 1e8, 1e-16, 5e-41
temperature = 300.0

photon = h * c / wavelength
area = width * thickness
volume = area * length


def R_full(N):
    return A_rec * N + B_rec * N**2 + C_rec * N**3


tau = 1 / (A_rec + 2 * B_rec * N_unsat + 3 * C_rec * N_unsat**2)


def R_linear(N):
    return R_full(N_unsat) + (N - N_unsat) / tau


g0 = confinement * diff_gain * (N_unsat - N_transp)
Ps = photon * area / (confinement * diff_gain * tau)
G0 = np.exp(g0 * length)
current = e * volume * R_full(N_unsat)

# ---------------- local saturation law ----------------
# Time evolution of the carrier density to its steady state.
for ratio in (0.3, 2.0, 8.0):
    def density_rate(t, n, power=ratio * Ps):
        N = n * 1e24
        stimulated = (confinement * diff_gain * (N - N_transp)
                      * power / (photon * area))
        return tau * (R_full(N_unsat) - R_linear(N) - stimulated) / 1e24
    run = solve_ivp(density_rate, (0, 40), [N_unsat / 1e24],
                    method="LSODA", rtol=1e-10, atol=1e-12)
    g_steady = confinement * diff_gain * (run.y[0, -1] * 1e24 - N_transp)
    assert abs(g_steady * (1 + ratio) / g0 - 1) < 1e-6

# Initial slope from the full nonlinear balance selects the differential tau.
weak = 1e-4 * Ps
N_weak = brentq(lambda N: R_full(N_unsat) - R_full(N) - confinement
                * diff_gain * (N - N_transp) * weak / (photon * area),
                N_transp, N_unsat)
slope_ratio = (N_unsat - N_weak) / (N_unsat - N_transp) / (weak / Ps)
assert abs(slope_ratio - 1) < 1e-3

# ---------------- integrated law and its consequences ----------------
for gain0 in (1.5, 10.0, G0):
    for x in (1e-4, 0.02, 0.7, 5.0):
        log_gain = ode_log_gain(x, gain0)
        G = implicit_gain(x, gain0)
        assert abs(np.log(G) - log_gain) < 1e-8
        assert 1 < np.exp(log_gain) < gain0
        G_lambert = lambertw(x * gain0 * np.exp(x)).real / x
        assert abs(G_lambert / np.exp(log_gain) - 1) < 1e-8
        step = 1e-3 * x
        slope = (ode_log_gain(x + step, gain0)
                 - ode_log_gain(x - step, gain0)) / (2 * step)
        assert abs(slope / (-(G - 1) / (1 + G * x)) - 1) < 1e-4
    # Strong input: extracted power approaches Ps*ln(G0).
    x = 1e4
    extracted = x * np.expm1(ode_log_gain(x, gain0))
    assert abs(extracted / np.log(gain0) - 1) < 1e-3

for gain0 in (3.0, 10.0, G0):
    log_x = brentq(lambda q: ode_log_gain(np.exp(q), gain0)
                   - np.log(gain0 / 2), np.log(1e-5), np.log(50))
    x_half = np.exp(log_x)
    assert abs(x_half * (gain0 - 2) / (2 * np.log(2)) - 1) < 1e-6
    out_half = x_half * np.exp(ode_log_gain(x_half, gain0))
    assert abs(out_half * (gain0 - 2) / (gain0 * np.log(2)) - 1) < 1e-6
# With G0 below 2 even a huge input leaves the gain above G0/2.
assert np.exp(ode_log_gain(1e4, 1.8)) > 0.9

# ---------------- spatial solver for neglected effects ----------------
z = np.linspace(0, length, 801)
internal_loss = 1000.0      # 1/m
ase_bandwidth = 5e12        # Hz, two polarizations with equal gain
ase_quantum = 2 * photon * ase_bandwidth


def forward_ase(net_gain, source):
    H = cumulative_trapezoid(net_gain, z, initial=0)
    return np.exp(H) * cumulative_trapezoid(source * np.exp(-H), z, initial=0)


# Uniform gain: output noise is quantum * inversion factor * (G0-1).
uniform = np.full_like(z, g0)
emission = np.full_like(z, confinement * diff_gain * N_unsat * ase_quantum)
ase_unsat = forward_ase(uniform, emission)[-1]
inversion = N_unsat / (N_unsat - N_transp)
assert abs(ase_unsat / (ase_quantum * inversion * (G0 - 1)) - 1) < 1e-4


def device(Pin, loss=0.0, recombination=R_linear, with_ase=False):
    """Self-consistent signal gain and forward noise power."""
    gap = N_unsat - N_transp
    N_table = N_transp + gap * np.linspace(1, 1e-4, 20001)
    P_table = (photon * area / (confinement * diff_gain)
               * (recombination(N_unsat) - recombination(N_table))
               / (N_table - N_transp))
    N = np.full_like(z, N_unsat)
    for _ in range(400):
        net = confinement * diff_gain * (N - N_transp) - loss
        H = cumulative_trapezoid(net, z, initial=0)
        total = Pin * np.exp(H)
        noise_out = 0.0
        if with_ase:
            source = confinement * diff_gain * N * ase_quantum
            forward = forward_ase(net, source)
            backward = forward_ase(net[::-1], source[::-1])[::-1]
            total = total + forward + backward
            noise_out = forward[-1]
        N_new = np.interp(total, P_table, N_table)
        change = np.max(np.abs(N_new - N)) / N_unsat
        N = N + 0.2 * (N_new - N)
    assert change < 1e-8
    return np.exp(H[-1]), noise_out


P_example = 1e-4
P_weak = 1e-9
x_example = P_example / Ps
G_example = implicit_gain(x_example, G0)
P_out = G_example * P_example
base = {P: device(P)[0] for P in (P_weak, P_example)}
for P in base:
    assert abs(db(base[P] / implicit_gain(P / Ps, G0))) < 1e-3

# Extraction ceiling with the full recombination law.
ceiling_linear = g0 * length * Ps
ceiling_full = photon * volume * (R_full(N_unsat) - R_full(N_transp))
P_strong = 100 * Ps
extracted = (device(P_strong, recombination=R_full)[0] - 1) * P_strong
assert abs(extracted / ceiling_full - 1) < 0.02

effects = {
    "internal loss": dict(loss=internal_loss),
    "density-dependent lifetime": dict(recombination=R_full),
    "ASE": dict(with_ase=True),
    "these three together": dict(loss=internal_loss, recombination=R_full,
                                 with_ase=True),
}

# Facet ripple from the round-trip interference sum.
reflectivity = 1e-4
phase = np.linspace(0, 2 * np.pi, 2001)
fringe = 1 / np.abs(1 - G0 * reflectivity * np.exp(1j * phase))**2
ripple = db(fringe.max() / fringe.min())

# Fast gain compression at the output facet.
group_index, compression = 3.6, 1e-23
photon_density = confinement * P_out / (photon * area * c / group_index)
fast_drop = compression * photon_density

# Warming by 10 K: transparency density scales as T**1.5, N and a held fixed.
dN_transp = N_transp * ((1 + 10 / temperature)**1.5 - 1)
warm_change = -db(np.exp(confinement * diff_gain * dN_transp * length))

# ---------------- output ----------------
print(f"wavelength = {wavelength*1e9:.0f} nm; T = {temperature:.0f} K")
print(f"photon energy = {photon/e:.4f} eV")
print(f"active width, thickness = {width*1e6:.2f}, {thickness*1e6:.2f} um")
print(f"length = {length*1e3:.2f} mm; confinement = {confinement:.2f}")
print(f"differential gain = {diff_gain*1e4:.2e} cm2")
print(f"transparency density = {N_transp*1e-6:.2e} cm-3")
print(f"unsaturated density = {N_unsat*1e-6:.2e} cm-3")
print(f"A = {A_rec:.1e} s-1; B = {B_rec*1e6:.1e} cm3/s")
print(f"C = {C_rec*1e12:.1e} cm6/s")
print(f"current = {current*1e3:.2f} mA")
print(f"current density = {current/(width*length)*1e-7:.3f} kA/cm2")
print(f"differential lifetime = {tau*1e9:.4f} ns")
print(f"total lifetime N/R = {N_unsat/R_full(N_unsat)*1e9:.4f} ns")
print(f"initial slope / predicted slope = {slope_ratio:.5f}")
print(f"saturation power Ps = {Ps*1e3:.4f} mW = {dbm(Ps):.2f} dBm")
print(f"g0 = {g0/100:.2f} cm-1; g0*L = {g0*length:.4f}")
print(f"G0 = {G0:.2f} = {db(G0):.2f} dB")
P_in_half = 2 * np.log(2) * Ps / (G0 - 2)
P_out_half = G0 * np.log(2) * Ps / (G0 - 2)
print(f"half-gain input = {P_in_half*1e6:.2f} uW = {dbm(P_in_half):.2f} dBm")
print(f"half-gain output = {P_out_half*1e3:.4f} mW = {dbm(P_out_half):.2f} dBm")
for level in (-40, -30, -20, -10, 0, 10):
    Pin = 1e-3 * 10**(level / 10)
    G = implicit_gain(Pin / Ps, G0)
    print(f"Pin {level:+d} dBm: G = {G:.3f} = {db(G):.2f} dB, "
          f"Pout = {G*Pin*1e3:.4f} mW")
print(f"example Pin = {P_example*1e3:.3f} mW; x = {x_example:.6f}")
print(f"example ln G = {np.log(G_example):.4f}")
print(f"example x*(G-1) = {x_example*(G_example-1):.4f}")
print(f"example extracted power = {(P_out-P_example)*1e3:.4f} mW")
P_mid = P_example * implicit_gain(x_example, np.sqrt(G0))
print(f"example power at z = L/2: {P_mid*1e3:.4f} mW")
print(f"example local gain at exit / g0 = {1/(1+P_out/Ps):.4f}")
print(f"extraction ceiling, linearized = {ceiling_linear*1e3:.2f} mW")
print(f"extraction ceiling, full R(N) = {ceiling_full*1e3:.2f} mW")
print(f"assumed internal loss = {internal_loss/100:.1f} cm-1")
print(f"assumed ASE bandwidth = {ase_bandwidth*1e-12:.1f} THz, 2 polarizations")
print("gain changes in dB at Pin = -60 dBm and at -10 dBm:")
for name, options in effects.items():
    shifts = [db(device(P, **options)[0] / base[P])
              for P in (P_weak, P_example)]
    print(f"  {name}: {shifts[0]:+.2f}, {shifts[1]:+.2f} dB")
print(f"forward ASE, unsaturated estimate = {ase_unsat*1e3:.3f} mW")
ase_weak = device(P_weak, with_ase=True)[1]
print(f"forward ASE, self-consistent, weak input = {ase_weak*1e3:.3f} mW")
print(f"facet ripple at G0, R = {reflectivity:.0e}: {ripple:.2f} dB")
print(f"group index = {group_index:.1f}; "
      f"compression = {compression*1e6:.0e} cm3")
print(f"fast gain compression at exit = {100*fast_drop:.2f} %")
print(f"small-signal gain change for +10 K = {warm_change:.2f} dB")
print("all assertions hold")
```

Running it gives:

```
wavelength = 1550 nm; T = 300 K
photon energy = 0.7999 eV
active width, thickness = 2.00, 0.15 um
length = 0.80 mm; confinement = 0.30
differential gain = 2.50e-16 cm2
transparency density = 1.00e+18 cm-3
unsaturated density = 2.00e+18 cm-3
A = 1.0e+08 s-1; B = 1.0e-10 cm3/s
C = 5.0e-29 cm6/s
current = 38.45 mA
current density = 2.403 kA/cm2
differential lifetime = 0.9091 ns
total lifetime N/R = 2.0000 ns
initial slope / predicted slope = 0.99994
saturation power Ps = 5.6389 mW = 7.51 dBm
g0 = 75.00 cm-1; g0*L = 6.0000
G0 = 403.43 = 26.06 dB
half-gain input = 19.47 uW = -17.11 dBm
half-gain output = 3.9281 mW = 5.94 dBm
Pin -40 dBm: G = 400.580 = 26.03 dB, Pout = 0.0401 mW
Pin -30 dBm: G = 377.380 = 25.77 dB, Pout = 0.3774 mW
Pin -20 dBm: G = 256.460 = 24.09 dB, Pout = 2.5646 mW
Pin -10 dBm: G = 87.308 = 19.41 dB, Pout = 8.7308 mW
Pin +0 dBm: G = 18.408 = 12.65 dB, Pout = 18.4085 mW
Pin +10 dBm: G = 3.653 = 5.63 dB, Pout = 36.5284 mW
example Pin = 0.100 mW; x = 0.017734
example ln G = 4.4694
example x*(G-1) = 1.5306
example extracted power = 8.6308 mW
example power at z = L/2: 1.5525 mW
example local gain at exit / g0 = 0.3924
extraction ceiling, linearized = 33.83 mW
extraction ceiling, full R(N) = 23.07 mW
assumed internal loss = 10.0 cm-1
assumed ASE bandwidth = 5.0 THz, 2 polarizations
gain changes in dB at Pin = -60 dBm and at -10 dBm:
  internal loss: -3.47, -2.02 dB
  density-dependent lifetime: -0.00, -0.42 dB
  ASE: -1.22, -0.15 dB
  these three together: -4.27, -2.47 dB
forward ASE, unsaturated estimate = 1.031 mW
forward ASE, self-consistent, weak input = 0.807 mW
facet ripple at G0, R = 1e-04: 0.70 dB
group index = 3.6; compression = 1e-17 cm3
fast gain compression at exit = 0.82 %
small-signal gain change for +10 K = -1.31 dB
all assertions hold
```
